# Exciton sums for second-harmonic generation and two-photon absorption, with selection rules: verification in Python

```python
# Result under test (Q=0 Tamm-Dancoff excitons |n>, energies E_n, H' = e E.X, z = hbar w + i eta):
#  X_n0 = sum_k psi_n* r_cv ;  R_nm = sum psi_n* [ i d_k psi_m + A_cc' psi_m - psi_m A_v'v ]
#  chi_abc = -(g e^3/eps0 Area) S_abc, S = sym_bc sum_nm [ Xa_0n Rb_nm Xc_m0/((En-2z)(Em-z))
#            + Xb_0n Ra_nm Xc_m0/((En+z)(Em-z)) + Xc_0m Rb_mn Xa_n0/((En+2z)(Em+z)) ]
#  two-photon: beta = sum_n B_n delta(En-2 hbar w), B_n = pi w g e^4 |M_n|^2/(eps0^2 c^2 Area),
#            M_n = sum_m (eps.R)_nm (eps.X)_m0/(Em - hbar w)
#  selection rules: C3 label j (eigenvalue exp(-2 pi i j/3)), envelope l, parity without warping.
# Working units eV, Angstrom, hbar/eV; A = Berry connection, g = spin factor, lam = warping scale.
import numpy as np
from scipy import constants as sc
from scipy.fft import fft2, ifft2

rng = np.random.default_rng(1)
def crand(*s): return rng.normal(size=s) + 1j*rng.normal(size=s)
a, hop, D, epsr, rs, g = 3.0, 2.0, 3.0, 2.0, 3.0, 2
e2 = sc.e/(4*np.pi*sc.epsilon_0)*1e10
lat = np.array([[a, 0], [a/2, a*np.sqrt(3)/2]]); rec = 2*np.pi*np.linalg.inv(lat).T
d = a/np.sqrt(3); tau = np.array([[0, 0], [0, d]])
dl = np.array([[0, d], [-a/2, -d/2], [a/2, -d/2]])
Acell = a*a*np.sqrt(3)/2; hv = np.sqrt(3)/2*hop*a; warp = -hop*a*a/8
Kpt = np.array([4*np.pi/(3*a), 0.0])
ep, em = np.array([1, 1j])/np.sqrt(2), np.array([1, -1j])/np.sqrt(2)
ex, ey = np.array([1., 0]), np.array([0., 1])
pot = lambda r: e2/(epsr*np.sqrt(r*r + rs*rs))
print(f"a={a} A, t={hop} eV, Delta={D} eV, eps_r={epsr}, r_s={rs} A, g={g}")
print(f"gap={2*D} eV, hbar v={hv:.4f} eV A, warping={warp:.4f} eV A^2, cell={Acell:.4f} A^2")
print(f"W(0)={pot(0.0):.4f} eV, |r_cv(K).sigma+|={np.sqrt(2)*hv/(2*D):.4f} A")

# ---- Fock-space test of the many-body position matrix elements (2 filled, 3 empty orbitals)
def annih(i):
    out = np.eye(1)
    for o in [np.diag([1., -1])]*i + [np.array([[0, 1.], [0, 0]])] + [np.eye(2)]*(4-i):
        out = np.kron(out, o)
    return out
c = [annih(i) for i in range(5)]
r = crand(5, 5); r = r + r.conj().T
Xop = sum(r[i, j]*c[i].T@c[j] for i in range(5) for j in range(5))
vac = np.zeros(32); vac[0] = 1; g0 = c[0].T@c[1].T@vac
p1, p2 = crand(3, 2), crand(3, 2)
mk = lambda p: sum(p[i, j]*(c[2+i].T@c[j]@g0) for i in range(3) for j in range(2))
lhs = mk(p1).conj()@Xop@mk(p2) - (mk(p1).conj()@mk(p2))*(g0@Xop@g0)
err = abs(lhs - np.sum(p1.conj()*(r[2:, 2:]@p2 - p2@r[:2, :2])))
assert err < 1e-10 and abs(mk(p1).conj()@Xop@g0 - np.sum(p1.conj()*r[2:, :2])) < 1e-10
print(f"Fock-space test of R: error {err:.1e}")

# ---- four-band chain: real-space r_e - r_h against the multiband generalized derivative
Nc = 128; kc = 2*np.pi*np.arange(Nc)/Nc; T0, T1 = 0.2*crand(4, 4), 0.2*crand(4, 4); tc = rng.random(4)
def chain(k):
    Hh = T0[None] + T1[None]*np.exp(1j*k)[:, None, None]
    U = np.linalg.eigh(np.diag([-8., -4, 4, 8]) + Hh + Hh.conj().transpose(0, 2, 1))[1]
    dg = np.einsum('kii->ki', U)
    return U*(dg.conj()/abs(dg))[:, None, :]
U = chain(kc); Ud = U.conj().transpose(0, 2, 1)
Ab = Ud@(1j*(chain(kc+1e-5) - chain(kc-1e-5))/2e-5 + tc[None, :, None]*U)
co = crand(3, 2, 2); sh = np.array([-1, 0, 1]); ph = np.exp(1j*np.outer(kc, sh))
psi = np.einsum('ks,scv->kcv', ph, co); dpsi = np.einsum('ks,scv->kcv', 1j*sh*ph, co)
rel = np.fft.fftfreq(Nc, 1/Nc)[:, None, None] + tc[None, :, None] - tc[None, None, :]
direct = Ud[:, 2:]@np.fft.fft(rel*np.fft.ifft(U[:, :, 2:]@psi@Ud[:, :2], axis=0), axis=0)@U[:, :, :2]
full = 1j*dpsi + Ab[:, 2:, 2:]@psi - psi@Ab[:, :2, :2]
Ad = Ab*np.eye(4); part = 1j*dpsi + Ad[:, 2:, 2:]@psi - psi@Ad[:, :2, :2]
assert abs(direct-full).max() < 1e-6 and abs(direct-part).max() > 1e-3
print(f"4-band chain: error {abs(direct-full).max():.1e}; without c-c', v-v' terms {abs(direct-part).max():.3f}")

# ---- two-band exciton machinery
def spinors(f):
    e = np.sqrt(D*D + abs(f)**2); nr = np.sqrt(2*e*(e+D))
    return e, np.array([(e+D)/nr + 0j, f.conj()/nr]), np.array([-f/nr, (e+D)/nr + 0j])
def interband(e, uc, uv, df):
    return np.array([1j*(uc[0].conj()*x*uv[1] + uc[1].conj()*x.conj()*uv[0])/(-2*e) for x in df])

class Excitons:
    def __init__(s, e, uc, uv, W, pos, rcv, sym=None):
        N = e.shape[0]; n = N*N; m = np.arange(N)
        s.N, s.n, s.W, s.pos, s.L = N, n, W, pos, uc.conj()[:, None]*uv[None]
        i1 = (m[:, None, None, None]-m[None, None, :, None]) % N
        i2 = (m[None, :, None, None]-m[None, None, None, :]) % N
        H = np.diag(2*e.ravel()).astype(complex)
        for p in range(2):
            for q in range(2):
                l = s.L[p, q].ravel()
                H -= l[:, None]*fft2(W[p, q])[i1, i2].reshape(n, n)*l.conj()[None]/n
        if sym is None:
            s.E, s.V = np.linalg.eigh(H)
        else:   # tiny commuting term resolves degenerate levels into C3 eigenstates
            idx, phs = sym
            assert abs(phs[:, None]*H[idx][:, idx]*phs.conj()[None] - H).max() < 1e-10
            C = np.zeros((n, n), complex); C[np.arange(n), idx] = phs
            w, s.V = np.linalg.eigh(H + 1e-5j*(C - C.conj().T))
            cv = np.sum(s.V.conj()*phs[:, None]*s.V[idx], 0)
            assert abs(abs(cv[:12])-1).max() < 1e-8
            s.E = w - 1e-5*(1j*(cv-cv.conj())).real
            s.j = np.rint(-np.angle(cv)/(2*np.pi/3)).astype(int)
        s.psi = s.V.T.reshape(n, N, N); out = np.zeros((2, n, N, N), complex)
        for p in range(2):
            for q in range(2):
                rr = ifft2(s.L[p, q].conj()*s.psi)
                for x in range(2): out[x] += s.L[p, q]*fft2(pos[p, q, x]*rr)
        s.R = np.array([s.V.conj().T@out[x].reshape(n, n).T for x in range(2)])
        s.X = np.array([s.V.conj().T@rcv[x].ravel() for x in range(2)])
    def S(s, z):
        E, X, R = s.E, s.X, s.R; T = np.zeros((2, 2, 2), complex)
        y, yp = X/(E-z), X.conj()/(E+z)
        for A, B, C in np.ndindex(2, 2, 2):
            T[A, B, C] = (X[A].conj()/(E-2*z))@R[B]@y[C] + yp[B]@R[A]@y[C] + yp[C]@R[B]@(X[A]/(E+2*z))
        return (T + T.transpose(0, 2, 1))/2
    def M(s, e1, e2_, n, w=None, m=None):
        w = s.E[n]/2 if w is None else w
        R, y = s.R[:, n, :m], s.X[:, :m]/(s.E[:m]-w)
        return ((e1@R)@(e2_@y) + (e2_@R)@(e1@y))/2

def combos(vec, N):
    m = np.arange(N); return vec[0][:, None, None]*m[None, :, None] + vec[1][:, None, None]*m[None, None, :]
def nearest(base, cell):
    cand = np.array([base + (i*cell[0]+j*cell[1])[:, None, None] for i in range(-2, 3) for j in range(-2, 3)])
    dist = np.sqrt((cand**2).sum(1)); mask = dist < dist.min(0) + 1e-8
    return (cand*mask[:, None]).sum(0)/mask.sum(0), dist.min(0)
hopph = lambda k: np.exp(1j*np.einsum('jd,dxy->jxy', dl - tau[1], k))
def geometry(N, coupling=1.0):
    k = combos(rec/N, N); hp = hopph(k); e, uc, uv = spinors(-hop*hp.sum(0))
    rcv = interband(e, uc, uv, -1j*hop*np.einsum('jd,jxy->dxy', dl, hp))
    W = np.zeros((2, 2, N, N)); pos = np.zeros((2, 2, 2, N, N))
    for p, q in np.ndindex(2, 2):
        pos[p, q], dist = nearest(combos(lat, N) + (tau[p]-tau[q])[:, None, None], N*lat)
        W[p, q] = coupling*pot(dist)
    return k, e, uc, uv, rcv, W, pos
def lattice(N, coupling=1.0, sym=False):
    k, e, uc, uv, rcv, W, pos = geometry(N, coupling)
    sy = None
    if sym:
        cs, sn = -0.5, np.sqrt(3)/2; kk = np.array([cs*k[0]+sn*k[1], -sn*k[0]+cs*k[1]])
        mm = np.rint(np.einsum('id,dxy->ixy', lat, kk)*N/(2*np.pi)).astype(int) % N
        idx = (mm[0]*N + mm[1]).ravel(); L = (uc.conj()[:, None]*uv[None]).reshape(2, 2, -1)
        sy = (idx, sum(L[p, q]*np.exp(1j*(tau[p]-tau[q])@(k-kk).reshape(2, -1))*L[p, q][idx].conj()
                       for p, q in np.ndindex(2, 2)))
    x = Excitons(e, uc, uv, W, pos, rcv, sy); x.k, x.uv, x.rcv = k, uv, rcv
    return x
qt = np.array([0.003, 0.002]); qp = qt[0] + 1j*qt[1]
assert abs(-hop*np.exp(1j*dl@(Kpt+qt)).sum() - hv*np.conj(qp) - warp*qp**2) < 0.03*abs(warp*qp**2)

N = 27; big = lattice(N, sym=True); nl = 10; area = N*N*Acell*1e-20
rho0 = ifft2(big.uv[:, None]*big.uv.conj()[None])
comm = np.array([(big.L*fft2(big.pos[:, :, x]*rho0)).sum((0, 1)) for x in range(2)])
assert abs(comm - big.rcv).max() < 1e-5

# ---- lowest 8 states in a larger supercell (block preconditioned iteration, FFT kernel)
Nb, nb = 48, 14
kB, eB, ucB, uvB, _, WB, posB = geometry(Nb); LB = ucB.conj()[:, None]*uvB[None]
def realspace_mult(F, P):
    return sum(LB[p, q]*fft2(F[p, q]*ifft2(LB[p, q].conj()*P)) for p, q in np.ndindex(2, 2))
def Hcols(Y):
    P = Y.T.reshape(-1, Nb, Nb)
    return (2*eB*P - realspace_mult(WB, P)).reshape(-1, Nb*Nb).T
prec = 1/(2*eB.ravel() - big.E[7])[:, None]
basis = prec*fft2(crand(nb, Nb, Nb)*(np.hypot(*posB[0, 0]) < 12)).reshape(nb, -1).T; Yold = None
for it in range(40):
    Q = np.linalg.qr(basis)[0]; HQ = Hcols(Q)
    th, Z = np.linalg.eigh(Q.conj().T@HQ); th, Z = th[:nb], Z[:, :nb]
    Y = Q@Z; res = HQ@Z - Y*th
    if np.linalg.norm(res[:, :8], axis=0).max() < 1e-8: break
    basis = np.hstack([Y, prec*res] + ([] if Yold is None else [Yold])); Yold = Y
assert np.linalg.norm(res[:, :8], axis=0).max() < 1e-5 and abs(th[:8]-big.E[:8]).max() < 1e-2
psB = Y[:, :8].T.reshape(8, Nb, Nb)
RB = np.array([np.einsum('nxy,mxy->nm', psB.conj(), realspace_mult(posB[:, :, x], psB)) for x in range(2)])

# ---- k-space generalized derivative in two gauges against real-space r_e - r_h (lowest 8 states)
def bands(k, gam):
    _, uc, uv = spinors(-hop*hopph(k).sum(0)); return uc*np.exp(1j*gam*np.sin(a*k[0])), uv
def derivative_errors(k, states, posAA, Rref, gam):
    ps = states*np.exp(-1j*gam*np.sin(a*k[0])); u0 = bands(k, gam); cov, pl = [], []
    for x in range(2):
        h = 1e-5*np.eye(2)[x][:, None, None]; up, um = bands(k+h, gam), bands(k-h, gam)
        An = [(u0[b].conj()*(1j*(up[b]-um[b])/2e-5 + tau[:, x, None, None]*u0[b])).sum(0) for b in range(2)]
        pl.append(np.einsum('nxy,mxy->nm', ps.conj(), fft2(posAA[x]*ifft2(ps))))
        cov.append(pl[-1] + np.einsum('nxy,mxy->nm', ps.conj(), (An[0]-An[1])*ps))
    return abs(np.array(cov)-Rref), abs(np.array(pl)-Rref).max()
for gam in (0.0, 1.0):
    ec1, pl1 = derivative_errors(big.k, big.psi[:8], big.pos[0, 0], big.R[:, :8, :8], gam)
    ec2, pl2 = derivative_errors(kB, psB, posB[0, 0], RB, gam)
    print(f"gauge {gam:.0f}, generalized derivative, max error of R: {Nb}x{Nb} {ec2.max():.1e} A, "
          f"{N}x{N} {ec1.max():.1e} A (rows 0,1: {ec1[:, :2].max():.1e} A)")
    print(f"gauge {gam:.0f}, plain derivative, max error of R: {N}x{N} {pl1:.3f} A, {Nb}x{Nb} {pl2:.3f} A")
    assert ec2.max() < 1e-3 and ec2.max() < 0.1*ec1.max() + 1e-7 and ec1[:, :2].max() < 1e-3
    assert pl1 > 0.05 and pl2 > 0.05
print(f"max change of 8 lowest energies, grid {N} to {Nb}: {abs(th[:8]-big.E[:8]).max():.1e} eV")
for name, s1, s2 in (("(0-1;2-5)", slice(0, 2), slice(2, 6)), ("(2-5;6-7)", slice(2, 6), slice(6, 8))):
    print(f"norm of R block {name}: {N}x{N} {np.linalg.norm(big.R[:, s1, s2]):.4f} A, {Nb}x{Nb} {np.linalg.norm(RB[:, s1, s2]):.4f} A")

# ---- real-time spinors in H(k+a(t)): free, pair-conserving self-energy, unprojected self-energy
Ns = 18; sm, fr = lattice(Ns), lattice(Ns, 0.0)
z, E0, nd = 2.5+0.5j, 0.003, np.array([np.cos(0.35), np.sin(0.35)])
phi = 2*np.pi*np.arange(6)/6; hp = hopph(sm.k); Wt = sm.W[:, :, None]
avec = lambda t: 2*E0*(np.exp(-1j*z*t - 1j*phi)/(1j*z)).real
ff = lambda t: -hop*np.einsum('pj,jxy->pxy', np.exp(1j*np.outer(avec(t), dl@nd)), hp)
def rhs(t, u):
    f = ff(t); e, uc, uv = spinors(f)
    h = np.array([(D+e)*u[0] + f*u[1], f.conj()*u[0] + (e-D)*u[1]])
    w, y = u[:, 1], u[:, 2]; cc, cv = (uc.conj()*w).sum(0), (uv.conj()*w).sum(0)
    Mm = np.array([uc[:, None]*(cc*cv.conj())*uv.conj()[None],
                   y[:, None]*y.conj()[None] - uv[:, None]*uv.conj()[None]])
    Sg = -fft2(Wt*ifft2(Mm)); s = (uc.conj()[:, None]*Sg[0]*uv[None]).sum((0, 1))
    h[:, 1] += uc*s*cv + uv*s.conj()*cc; h[:, 2] += (Sg[1]*y[None]).sum(1)
    return -1j*h
def rk4(fun, t, u, dt):
    k1 = fun(t, u); k2 = fun(t+dt/2, u+dt/2*k1); k3 = fun(t+dt/2, u+dt/2*k2); k4 = fun(t+dt, u+dt*k3)
    return u + dt/6*(k1+2*k2+2*k3+k4)
nt = 570; dt = 20.0/nt; u = np.repeat(spinors(ff(-20.0))[2][:, None], 3, 1)
for i in range(nt):
    u = rk4(rhs, -20.0+i*dt, u, dt); u /= np.sqrt((abs(u)**2).sum(0))
Xt = Ns*Ns*np.einsum('ampxy,adxy->mpd', abs(ifft2(u))**2, sm.pos[:, 1])
X2 = np.einsum('mpd,p->md', Xt, np.exp(2j*phi))/6/E0**2
tochi = lambda S, n: -g*sc.e/(sc.epsilon_0*n*Acell*1e-20)*S*1e-30*1e18      # nm^2/V
print(f"real time: {Ns}x{Ns}, z={z} eV, E0={E0} V/A, field angle 0.35 rad, chi_ybc n_b n_c in nm^2/V")
for i, (name, sysm) in enumerate((("free", fr), ("pair-conserving", sm), ("unprojected", sm))):
    ref = sysm.S(z)@nd@nd; dev = np.linalg.norm(X2[i]-ref)/np.linalg.norm(ref)
    print(f" {name}: time {tochi(X2[i,1], sm.n):.6f}, sum {tochi(ref[1], sm.n):.6f}, rel dev {dev:.2e}")
    if i < 2: assert dev < 3e-3
back = np.exp(1j*avec(0.0)[None, None, :, None, None]*np.einsum('d,abdxy->abxy', nd, sm.pos)[:, :, None])
rho = fft2(back*ifft2(u[:, 1][:, None]*u[:, 1].conj()[None]))
c2 = sm.V.conj().T@np.einsum('abxy,abpxy,p->xy', sm.L, rho, np.exp(2j*phi)).ravel()/6/E0**2
ref = np.array([sm.M(nd, nd, n, z)/(sm.E[n]-2*z) for n in range(10)])
dev = np.linalg.norm(c2[:10]-ref)/np.linalg.norm(ref)
print(f" second-order amplitudes of 10 lowest excitons: rel dev {dev:.2e}")
assert dev < 3e-3

# ---- labels and C3 selection rules on the lattice
Bn = lambda M, En: np.pi*(En/2*sc.e/sc.hbar)*g*sc.e**4*abs(M*1e-20/sc.e)**2/(sc.epsilon_0**2*sc.c**2*area)/sc.e
val = []
for sg in (1, -1):
    q, dq = nearest(big.k - sg*Kpt[:, None, None], rec)
    val.append((dq < 0.49*Kpt[0], np.exp(1j*d*q[1]), (q[0]+1j*q[1])/np.maximum(dq, 1e-9)*(dq > 1e-6)))
lab = []
for n in range(nl):
    wt = [(abs(big.psi[n])**2*v[0]).sum() for v in val]; iv = 0 if wt[0] >= wt[1]-1e-6 else 1
    mask, gph, un = val[iv]; env = big.psi[n]*gph*mask
    ov = {l: abs((abs(env)*env*(1 if l == 0 else (un.conj() if l > 0 else un)**abs(l))).sum()) for l in range(-2, 3)}
    lab.append((1-2*iv, max(ov, key=ov.get), wt[iv]))
    assert (big.j[n] - lab[n][1] - lab[n][0]) % 3 == 0
print(f"lattice {N}x{N}: n E/eV j valley l weight |X|^2/N /A^2  B(sigma+) B(x) /(m^2 eV/W)")
for n in range(8):
    print(f" {n} {big.E[n]:.4f} {big.j[n]:+d} {'K ' if lab[n][0] > 0 else 'Kp'} {lab[n][1]:+d} {lab[n][2]:.3f} "
          f"{(abs(big.X[:, n])**2).sum()/big.n:.5f} {Bn(big.M(ep, ep, n), big.E[n]):.3e} {Bn(big.M(ex, ex, n), big.E[n]):.3e}")
print(f"max change of 6 lowest energies, grid {Ns} to {N}: {abs(big.E[:6]-sm.E[:6]).max():.1e} eV")
Xs = abs(big.X[:, :nl]).max(); Ms = max(abs(big.M(ex, ex, n)) for n in range(nl))
for n in range(nl):
    j = big.j[n]
    for amp, ok in ((ep@big.X[:, n]/Xs, 1), (em@big.X[:, n]/Xs, -1), (big.M(ep, ep, n)/Ms, -1),
                    (big.M(em, em, n)/Ms, 1), (big.M(ep, em, n)/Ms, 0)):
        assert j == ok or abs(amp) < 1e-6
assert lab[0][1] == 0 and lab[1][1] == 0
i_s = [n for n in range(nl) if big.j[n] == 1][0]
i_p = [n for n in range(nl) if big.j[n] == -1 and lab[n][:2] == (1, 1)][0]
i_0 = [n for n in range(nl) if big.j[n] == 0][:2]
mA = sorted(abs(big.M(ex, ex, n)) + abs(big.M(ey, ey, n)) + abs(big.M(ex, ey, n)) for n in i_0)
assert mA[0] < 1e-6*mA[1] and all(abs(lab[n][1]) == 1 for n in i_0)
assert abs(em@big.X[:, i_p]) > 1e-4*Xs and abs(big.M(em, em, i_s)) > 1e-4*Ms
St = big.S(2.2+0.05j); y3 = St[1, 1, 1]
assert max(abs(St[1, 0, 0]+y3), abs(St[0, 0, 1]+y3), abs(St[0, 0, 0]), abs(St[0, 1, 1]), abs(St[1, 0, 1])) < 1e-7*abs(y3)

# ---- pulse propagation against B_n (ground state + 10 lowest excitons, x polarization)
En = np.r_[0, big.E[:nl]]; Dm = np.zeros((nl+1, nl+1), complex)
Dm[1:, 0] = big.X[0, :nl]; Dm[0, 1:] = big.X[0, :nl].conj(); Dm[1:, 1:] = big.R[0, :nl, :nl]
sig, Ep = 30.0, 3e-4; det = np.linspace(-4.5, 4.5, 13)/sig; ws = (big.E[i_p] + det)/2
def pulse(t, cI):
    p = np.exp(1j*En*t)
    return -1j*(2*Ep*np.exp(-t*t/(2*sig*sig))*np.cos(ws*t))[:, None]*p*((cI*p.conj())@Dm.T)
cI = np.zeros((13, nl+1), complex); cI[:, 0] = 1; ts = -150 + 0.06*np.arange(5000)
for t in ts: cI = rk4(pulse, t, cI, 0.06)
absorbed = g*big.E[i_p]*sc.e*(abs(cI[:, i_p+1])**2).sum()*(det[1]-det[0])/area
Ipk = np.mean(sc.epsilon_0*sc.c*(2*Ep*1e10*np.cos(2*np.pi*np.arange(64)/64))**2)
pred = Bn(big.M(ex, ex, i_p, m=nl), big.E[i_p])*Ipk**2*np.exp(-2*ts**2/sig**2).sum()*0.06*sc.hbar/sc.e
print(f"pulse test, J eV/m^2: propagated {absorbed:.5e}, formula {pred:.5e}")
assert abs(absorbed/pred - 1) < 5e-3

# ---- single-valley Dirac model with warping scale lam (21x21 square patch, spacing 3.5 A)
def dirac(lam, Nd=21, h=3.5):
    m = np.fft.fftfreq(Nd, 1/Nd); m1, m2 = np.meshgrid(m, m, indexing='ij')
    qq = 2*np.pi/(Nd*h)*(m1 + 1j*m2); e, uc, uv = spinors(hv*qq.conj() + lam*warp*qq**2)
    rcv = interband(e, uc, uv, [hv + 2*lam*warp*qq, -1j*hv + 2j*lam*warp*qq])
    W = np.broadcast_to(pot(h*np.hypot(m1, m2)), (2, 2, Nd, Nd))
    return Excitons(e, uc, uv, W, np.broadcast_to(h*np.array([m1, m2]), (2, 2, 2, Nd, Nd)), rcv)
d0, d1, d2 = dirac(0.0), dirac(0.05), dirac(0.1)
fl = -np.arange(21) % 21; par = np.einsum('nxy,nxy->n', d0.psi[:10].conj(), d0.psi[:10][:, fl][:, :, fl]).real
assert abs(abs(par)-1).max() < 1e-8 and par[0] > 0
odd = [n for n in range(10) if par[n] < 0]; pp = max(odd[:2], key=lambda n: abs(d0.M(ep, ep, n)))
X0, M0 = abs(ep@d0.X[:, 0]), abs(d0.M(ep, ep, pp))
for n in range(10):
    if par[n] < 0: assert abs(d0.X[:, n]).max() < 1e-8*X0
    else: assert max(abs(d0.M(s1, s2, n)) for s1, s2 in ((ex, ex), (ey, ey), (ex, ey))) < 1e-8*M0
assert abs(em@d0.X[:, 0]) < 1e-8*X0
fm = (abs(em@d0.X)**2).sum()/(abs(ep@d0.X)**2).sum(); assert fm > 1e-4
assert abs(d0.S(1.0)).max() < 1e-7*abs(d2.S(1.0)[1, 1, 1])
print(f"Dirac lam=0: E(1s)={d0.E[0]:.4f} eV, E(2p pair)={d0.E[odd[0]]:.4f}, {d0.E[odd[1]]:.4f} eV, E(2p+)={d0.E[pp]:.4f} eV")
print(f" total sigma- / sigma+ one-photon strength in one valley: {fm:.4f}")
for name, fn in (("|X-(2p+)|/|X+(1s)|", lambda s: abs(em@s.X[:, pp])/X0),
                 ("|M--(1s)|/|M++(2p+)|", lambda s: abs(s.M(em, em, 0))/M0),
                 ("|S_yyy(1 eV)|/N in A^3/eV^2", lambda s: abs(s.S(1.0)[1, 1, 1])/s.n)):
    print(f" {name}: lam=0 {fn(d0):.1e}, 0.05 {fn(d1):.5f}, 0.1 {fn(d2):.5f}")
    assert abs(fn(d2)/fn(d1) - 2) < 0.05

# ---- worked example
rt = np.sqrt(big.n); eta = 0.05
print(f"1s(K): n={i_s}, binding {2*D-big.E[i_s]:.4f} eV, |X+|/sqrt(N)={abs(ep@big.X[:, i_s])/rt:.4f} A")
print(f"2p+(K): n={i_p}, binding {2*D-big.E[i_p]:.4f} eV, |X-|/sqrt(N)={abs(em@big.X[:, i_p])/rt:.4f} A")
Rps = ep@big.R[:, i_p, i_s]; Mp = big.M(ep, ep, i_p)
one = Rps*(ep@big.X[:, i_s])/(big.E[i_s]-big.E[i_p]/2)
print(f"|R+(2p+,1s)|={abs(Rps):.4f} A, hbar w={big.E[i_p]/2:.4f} eV, E_1s-hbar w={big.E[i_s]-big.E[i_p]/2:.4f} eV")
print(f"|M++(2p+)|/sqrt(N)={abs(Mp)/rt:.4f} A^2/eV, 1s path alone {abs(one)/rt:.4f} A^2/eV")
print(f"|M--(1s)|/sqrt(N)={abs(big.M(em, em, i_s))/rt:.4f} A^2/eV")
bp = Bn(Mp, big.E[i_p])/(np.pi*2*eta)
print(f"peak beta(2p+, sigma+), Lorentzian HWHM {2*eta} eV: {bp:.3e} m^2/W = {bp*1e13:.3e} cm^2/GW")
print(f"chi_yyy(1 eV, eta=0): excitons {tochi(big.S(1.0)[1,1,1], big.n).real:.5f} nm^2/V, "
      f"free ({Ns}x{Ns}) {tochi(fr.S(1.0)[1,1,1], fr.n).real:.5f} nm^2/V")
for name, n0 in (("1s", i_s), ("2p+", i_p), ("j=0 pair", None)):
    grp = i_0 if n0 is None else [n for n in range(nl) if abs(big.E[n]-big.E[n0]) < 1e-6]
    zz = big.E[grp[0]]/2 + 1j*eta
    pole = tochi(sum(big.X[1, n].conj()*big.M(ey, ey, n, zz)/(big.E[n]-2*zz) for n in grp), big.n)
    tot = tochi(big.S(zz)[1, 1, 1], big.n)
    if n0 is None: assert abs(pole) < 1e-6*abs(tot)
    print(f"chi_yyy at 2hw=E({name}), eta={eta} eV: total {tot:.5f}, pole {pole:.5f} nm^2/V")
print("all good")
```

Printed output:

```
a=3.0 A, t=2.0 eV, Delta=3.0 eV, eps_r=2.0, r_s=3.0 A, g=2
gap=6.0 eV, hbar v=5.1962 eV A, warping=-2.2500 eV A^2, cell=7.7942 A^2
W(0)=2.3999 eV, |r_cv(K).sigma+|=1.2247 A
Fock-space test of R: error 2.2e-15
4-band chain: error 2.9e-10; without c-c', v-v' terms 0.740
gauge 0, generalized derivative, max error of R: 48x48 3.6e-07 A, 27x27 1.2e-02 A (rows 0,1: 1.1e-05 A)
gauge 0, plain derivative, max error of R: 27x27 1.732 A, 48x48 1.742 A
gauge 1, generalized derivative, max error of R: 48x48 3.5e-07 A, 27x27 1.2e-02 A (rows 0,1: 1.2e-05 A)
gauge 1, plain derivative, max error of R: 27x27 1.732 A, 48x48 1.742 A
max change of 8 lowest energies, grid 27 to 48: 2.1e-04 eV
norm of R block (0-1;2-5): 27x27 6.1746 A, 48x48 6.1744 A
norm of R block (2-5;6-7): 27x27 9.8988 A, 48x48 9.9079 A
real time: 18x18, z=(2.5+0.5j) eV, E0=0.003 V/A, field angle 0.35 rad, chi_ybc n_b n_c in nm^2/V
 free: time -0.007939-0.004234j, sum -0.007939-0.004233j, rel dev 9.42e-05
 pair-conserving: time -0.002689-0.022644j, sum -0.002689-0.022644j, rel dev 3.32e-05
 unprojected: time -0.002802-0.023516j, sum -0.002689-0.022644j, rel dev 3.86e-02
 second-order amplitudes of 10 lowest excitons: rel dev 1.03e-04
lattice 27x27: n E/eV j valley l weight |X|^2/N /A^2  B(sigma+) B(x) /(m^2 eV/W)
 0 4.8664 -1 Kp +0 0.987 0.14404 1.664e-20 4.160e-21
 1 4.8664 +1 K  +0 0.987 0.14404 4.390e-41 4.160e-21
 2 5.3953 +0 K  -1 0.492 0.00000 2.462e-49 3.819e-20
 3 5.4695 +0 K  -1 0.500 0.00000 1.791e-45 3.967e-46
 4 5.4834 -1 K  +1 0.938 0.01610 5.359e-20 1.340e-20
 5 5.4834 +1 Kp -1 0.938 0.01610 8.406e-40 1.340e-20
 6 5.6151 -1 Kp +0 0.899 0.02364 5.061e-23 1.265e-23
 7 5.6151 +1 K  +0 0.899 0.02364 1.374e-42 1.265e-23
max change of 6 lowest energies, grid 18 to 27: 1.2e-03 eV
pulse test, J eV/m^2: propagated 4.09493e-13, formula 4.09313e-13
Dirac lam=0: E(1s)=4.8935 eV, E(2p pair)=5.4823, 5.5290 eV, E(2p+)=5.5290 eV
 total sigma- / sigma+ one-photon strength in one valley: 0.0340
 |X-(2p+)|/|X+(1s)|: lam=0 1.4e-17, 0.05 0.00954, 0.1 0.01910
 |M--(1s)|/|M++(2p+)|: lam=0 2.8e-18, 0.05 0.02207, 0.1 0.04414
 |S_yyy(1 eV)|/N in A^3/eV^2: lam=0 9.5e-18, 0.05 0.00097, 0.1 0.00195
1s(K): n=1, binding 1.1336 eV, |X+|/sqrt(N)=0.3795 A
2p+(K): n=4, binding 0.5166 eV, |X-|/sqrt(N)=0.1269 A
|R+(2p+,1s)|=3.1782 A, hbar w=2.7417 eV, E_1s-hbar w=2.1246 eV
|M++(2p+)|/sqrt(N)=0.2649 A^2/eV, 1s path alone 0.5677 A^2/eV
|M--(1s)|/sqrt(N)=0.1567 A^2/eV
peak beta(2p+, sigma+), Lorentzian HWHM 0.1 eV: 1.706e-19 m^2/W = 1.706e-06 cm^2/GW
chi_yyy(1 eV, eta=0): excitons 0.01276 nm^2/V, free (18x18) 0.00629 nm^2/V
chi_yyy at 2hw=E(1s), eta=0.05 eV: total 0.02094+0.19836j, pole -0.00358+0.19519j nm^2/V
chi_yyy at 2hw=E(2p+), eta=0.05 eV: total -0.02304+0.11669j, pole -0.00329+0.11028j nm^2/V
chi_yyy at 2hw=E(j=0 pair), eta=0.05 eV: total 0.02562+0.06992j, pole 0.00000+0.00000j nm^2/V
all good
```
